**Elastic current between two shifted narrow bands**

The program examines the current between long source and drain regions that share a band of width \(W=4t\), where \(t\) is the hopping and the drain bias \(V\) lowers the drain band by \(eV\). It asserts total reflection through a random 12-site barrier at \(eV=1.1W\), and a one-band five-cell current below \(10^{-15}\) A at 80 mV in the worked example. Time evolution of two joined chains is asserted to agree with scattering theory within 2% at \(eV=W/2\), and to give almost no steady transfer at \(eV=1.5W\). Further assertions cover the smooth-drop current formula, the abrupt-drop transmission, the quadratic closing law and the decay through a finite drain section. For the GaAs/AlGaAs example the output gives \(W=26.7\) meV, a gap of 118.5 meV to the second miniband, and a smooth-drop peak of 0.451 μA at 77 K. Widening the drain band restores 0.23 μA at 80 mV, which shows that missing final states block the current. The output also gives rough sizes for Coulomb, transverse-mode and upper-miniband effects; the printed Coulomb energy, nearly half of \(W\), is for two electrons one period apart with the GaAs permittivity everywhere, and two electrons in the same well repel by more than \(W\). The phonon figures assume a bulk emission time and a full channel transit. Neither applies here, because the 36 meV phonon exceeds the bandwidth, so the printed phonon-assisted current is far too high for this wire. The printed decay per cell and the leakage between metal contacts belong to the one-band chain; the layered wire decays more slowly and leaks far more.

## Numerical check

```python
"""Result under test: elastic current between two long regions having the
same single band of width W is zero when the drain is shifted by eV >= W.
E: energy (eV); t: hopping, W = 4t; V: drain bias; T, R: transmission and
reflection; kT: thermal energy; mu: source Fermi level at mid-band.
The drain band and drain Fermi level both move down by eV.
A smooth drop and half filling give, for 0 <= eV <= W,
I = (4 e kT/h) ln[cosh(W/4kT)/cosh((2eV-W)/4kT)].
The worked case is a GaAs/AlGaAs superlattice wire with rough parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit, jn_zeros

G0 = 2 * sc.e**2 / sc.h
KB = sc.k / sc.e


def bloch_factor(E, center, hop):
    """Outgoing or decaying factor from one chain site to the next."""
    x = (center - E) / (2 * hop)
    inside = np.abs(x) < 1
    wave = x + 1j * np.sqrt(np.maximum(1 - x**2, 0))
    decay = x - np.sign(x) * np.sqrt(np.maximum(x**2 - 1, 0))
    return np.where(inside, wave, decay)


def scatter(E, onsite, t, eS, tS, eD, tD):
    """T and R for E inside the source band, by backward recursion."""
    out = bloch_factor(E, eD, tD)
    nxt = np.ones_like(out)
    cur = -((E - eD) + tD * out) / t
    flux = t * np.imag(np.conj(cur) * nxt)
    for site in reversed(list(onsite)):
        cur, nxt = -((E - site) * cur + t * nxt) / t, cur
    prev = -((E - eS) * cur + t * nxt) / tS
    z = bloch_factor(E, eS, tS)
    incident = (prev - cur * z) / (1 / z - z)
    reflected = cur - incident
    T = flux / (tS * z.imag * np.abs(incident)**2)
    return T, np.abs(reflected / incident)**2


def midpoints(a, b, n):
    step = (b - a) / n
    return a + step * (np.arange(n) + 0.5), step


def chain_current(V, W, kT, onsite=(), lead_ratio=(1, 1), n=8000):
    """Current in A from numerical scattering; V in volts, W and kT in eV."""
    t, mu = W / 4, W / 2
    tS, tD = t * lead_ratio[0], t * lead_ratio[1]
    E, dE = midpoints(mu - 2 * tS, mu + 2 * tS, n)
    T, _ = scatter(E, onsite, t, mu, tS, mu - V, tD)
    df = expit((mu - E) / kT) - expit((mu - V - E) / kT)
    return G0 * np.sum(T * df) * dE


def smooth_formula(V, W, kT):
    return 2 * G0 * kT * np.log(np.cosh(W / (4 * kT))
                               / np.cosh((2 * V - W) / (4 * kT)))


# Total reflection and flux conservation for an arbitrary gate profile
rng = np.random.default_rng(4)
profile = rng.uniform(-2, 4, 12)
E, _ = midpoints(0, 4, 500)
T, R = scatter(E, profile, 1, 2, 1, 2 - 4.4, 1)
assert np.max(np.abs(R - 1)) < 1e-8 and np.max(np.abs(T)) < 1e-10
E, _ = midpoints(0, 2, 500)
T, R = scatter(E, profile, 1, 2, 1, 0, 1)
assert np.max(np.abs(R + T - 1)) < 1e-7 and np.max(T) > 1e-8

# Abrupt-drop formula and the law close to band separation
T, _ = scatter(E, (), 1, 2, 1, 0, 1)
kS, kD = np.arccos((2 - E) / 2), np.arccos(-E / 2)
assert np.allclose(T, np.sin(kS) * np.sin(kD) / np.sin((kS + kD) / 2)**2)
delta = 0.04
E, dE = midpoints(0, delta, 5000)
T, _ = scatter(E, (), 1, 2, 1, 2 - (4 - delta), 1)
closing_ratio = np.sum(T) * dE / (np.pi * delta**2 / 8)
assert abs(closing_ratio - 1) < 0.02  # next order is of relative size delta/W


def transferred_rate(V, half=150, kT=1.0):
    """Rate of charge gain per spin after joining two thermal chains."""
    h = -np.eye(half, k=1) - np.eye(half, k=-1)
    e, u = np.linalg.eigh(h)
    occupied = (u * expit(-e / kT)) @ u.T
    C = np.zeros((2 * half, 2 * half))
    C[:half, :half] = occupied
    C[half:, half:] = occupied
    H = -np.eye(2 * half, k=1) - np.eye(2 * half, k=-1)
    H[half:, half:] -= V * np.eye(half)
    e, u = np.linalg.eigh(H)
    charge = []
    for time in (20.0, 60.0):
        U = (u * np.exp(-1j * e * time)) @ u.T
        rows = U[half:]
        charge.append(np.sum((rows @ C) * rows.conj()).real)
    return (charge[1] - charge[0]) / 40


rate_open = transferred_rate(2.0)
rate_closed = transferred_rate(6.0)
rate_landauer = chain_current(2.0, 4.0, 1.0) / G0 / (2 * np.pi)
assert abs(rate_open / rate_landauer - 1) < 0.02  # finite-time transient
assert abs(rate_closed) < 1e-3

# Rough GaAs/AlGaAs parameters; lengths in nm and energies in eV
well, barrier, height, mass = 6.0, 3.0, 0.25, 0.067
period = well + barrier
diameter, cells, temp, V_off = 12.0, 5, 77.0, 0.080
kin = sc.hbar**2 / (2 * mass * sc.m_e * sc.e) * 1e18


def layer(E, potential, length, mr=1.0):
    k = np.sqrt(mr * (E - potential) / kin + 0j)
    M = np.empty(np.shape(E) + (2, 2))
    M[..., 0, 0] = M[..., 1, 1] = np.cos(k * length).real
    M[..., 0, 1] = (mr * np.sin(k * length) / k).real
    M[..., 1, 0] = (-k * np.sin(k * length) / mr).real
    return M


def cell(E, shift=0.0, V0=height, mr=1.0):
    side = layer(E, V0 + shift, barrier / 2, mr)
    return side @ layer(E, shift, well) @ side


def band_edges(V0=height, mr=1.0):
    def excess(E):
        return np.abs(cell(np.asarray(E), 0, V0, mr)[..., 0, 0]) - 1
    grid = np.linspace(0.00103, 0.50017, 1500)
    val = excess(grid)
    hits = np.where(val[:-1] * val[1:] < 0)[0]
    return [brentq(excess, grid[i], grid[i + 1]) for i in hits[:3]]


bottom, top, second = band_edges()
W, gap = top - bottom, second - top

# Plane-wave diagonalization gives the same miniband edges
index = np.arange(-60, 61)
diff = index[:, None] - index[None, :]
potential = height * barrier / period * np.sinc(diff * barrier / period)


def plane_wave_levels(phase):
    q = (phase + 2 * np.pi * index) / period
    return np.linalg.eigvalsh(np.diag(kin * q**2) + potential)[:2]


phases = np.linspace(0, np.pi, 21)
levels = np.array([plane_wave_levels(p) for p in phases])
assert np.allclose([levels[0, 0], levels[-1, 0], levels[-1, 1]],
                   [bottom, top, second], atol=2e-5)
cosine = (bottom + top) / 2 - W / 2 * np.cos(phases)
cosine_error = np.max(np.abs(levels[:, 0] - cosine)) / W


def continuum_current(V, temperature):
    """Current including upper minibands, with a cell-by-cell bias drop."""
    E, dE = midpoints(bottom - 0.001, 0.60013, 40000)
    S, D = cell(E), cell(E, -V)
    aS, aD = S[:, 0, 0], D[:, 0, 0]
    both = (np.abs(aS) < 1) & (np.abs(aD) < 1)
    if not np.any(both):
        return 0.0
    E, S, D = E[both], S[both], D[both]
    pS = np.sqrt(1 - S[:, 0, 0]**2) / np.abs(S[:, 0, 1])
    pD = np.sqrt(1 - D[:, 0, 0]**2) / np.abs(D[:, 0, 1])
    X = np.broadcast_to(np.eye(2), S.shape)
    for j in range(cells):
        X = cell(E, -V * (j + 0.5) / cells) @ X
    psi = X[:, 1, 1] - 1j * pD * X[:, 0, 1]
    slope = -X[:, 1, 0] + 1j * pD * X[:, 0, 0]
    incident = (psi - 1j * slope / pS) / 2
    T = pD / (pS * np.abs(incident)**2)
    mu, kT = (bottom + top) / 2, KB * temperature
    df = expit((mu - E) / kT) - expit((mu - V - E) / kT)
    return G0 * np.sum(T * df) * dE


kT = KB * temp


def ramp(V, count=cells):
    return W / 2 - V * (np.arange(count) + 0.5) / count


# A long smooth drop approaches the closed formula
for fraction in (0.3, 0.5, 0.8):
    V = fraction * W
    x = (np.arange(600) + 0.5) / 600
    smooth = W / 2 - V * (1 - np.cos(np.pi * x)) / 2
    numeric = chain_current(V, W, kT, smooth, n=4000)
    assert abs(numeric / smooth_formula(V, W, kT) - 1) < 0.02
assert abs(smooth_formula(W / 2, W, W / 400) / (G0 * W / 2) - 1) < 0.01

peak = smooth_formula(W / 2, W, kT)
off = chain_current(V_off, W, kT, ramp(V_off))
assert abs(off) < 1e-15
wide = chain_current(V_off, W, kT, lead_ratio=(1, 10))
assert wide > 0.1 * peak
E, dE = midpoints(0, W, 8000)
supply = G0 * dE * np.sum(expit((W / 2 - E) / kT)
                          - expit((W / 2 - V_off - E) / kT))

# One-band decay through a finite drain section ending in a wide-band metal
drain_center = W / 2 - V_off
probe = np.array([W / 2])
T6, T7 = [scatter(probe, [drain_center] * n, W / 4, W / 2, W / 4,
                  drain_center, 10 * W / 4)[0][0] for n in (6, 7)]
kappa = np.arccosh((W / 2 - drain_center) / (W / 2))
assert abs(T7 / T6 / np.exp(-2 * kappa) - 1) < 1e-5

section_currents = []
for n in (2, 4, 6):
    sites = [W / 2] * n + [drain_center] * n
    section_currents.append(chain_current(V_off, W, kT, sites, (10, 10), 40000))
assert section_currents[0] > section_currents[1] > section_currents[2] > 0

one_band = chain_current(W / 2, W, kT, ramp(W / 2))
many_band = continuum_current(W / 2, temp)
# The real miniband is not an exact nearest-neighbour cosine
assert abs(many_band / one_band - 1) < 0.15
upper77 = continuum_current(V_off, 77.0)
upper300 = continuum_current(V_off, 300.0)
V_return = 0.150
returned = continuum_current(V_return, temp)
assert V_return > gap and returned > 100 * continuum_current(0.98 * gap, temp)

# Rough sizes of neglected effects; the phonon emission time is a bulk value
# that does not apply in a band narrower than the phonon energy
phonon, scatter_time, permittivity = 0.036, 0.15e-12, 12.9
assert W + phonon < V_off < gap
speed = W * sc.e * period * 1e-9 / (2 * sc.hbar)
transit = cells * period * 1e-9 / speed
phonon_probability = 1 - np.exp(-transit / scatter_time)
broadening = sc.hbar / scatter_time / sc.e
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * permittivity * period * 1e-9)
radius = diameter / 2
j0, j1 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
mode_gap = kin * (j1**2 - j0**2) / radius**2
barrier_mass = 0.092
mr = barrier_mass / mass
reduced = height - kin * j0**2 / radius**2 * (1 - 1 / mr)
b2, t2, s2 = band_edges(reduced, mr)

print(f"Well, barrier, period: {well:.1f}, {barrier:.1f}, {period:.1f} nm")
print(f"Barrier height: {height*1e3:.0f} meV; well mass: {mass:.3f} m_e")
print(f"Wire diameter: {diameter:.0f} nm; channel: {cells} cells, {cells*period:.0f} nm")
print(f"Temperature: {temp:.0f} K; kT: {kT*1e3:.3f} meV")
print(f"First miniband: {bottom*1e3:.2f} to {top*1e3:.2f} meV")
print(f"Bandwidth W: {W*1e3:.2f} meV; hopping t: {W*250:.3f} meV")
print(f"Second miniband bottom: {second*1e3:.2f} meV; gap G: {gap*1e3:.2f} meV")
print(f"Largest deviation from cosine band: {100*cosine_error:.2f} % of W")
print(f"Conductance quantum 2e^2/h: {G0*1e6:.3f} uS")
print(f"Smooth-drop peak: {peak*1e6:.4f} uA at {W*500:.2f} mV")
print(f"Zero-temperature peak: {G0*W/2*1e6:.4f} uA")
print("Bias/W | bias (mV) | smooth, five-cell, abrupt current (uA)")
for fraction in (0.1, 0.25, 0.5, 0.75, 0.9):
    V = fraction * W
    values = (smooth_formula(V, W, kT), chain_current(V, W, kT, ramp(V)),
              chain_current(V, W, kT))
    print(f"{fraction:.2f} | {V*1e3:.2f} | " + ", ".join(f"{v*1e6:.4f}" for v in values))
print(f"Off bias: {V_off*1e3:.0f} mV; ratio eV/W: {V_off/W:.3f}")
print(f"One-band five-cell current at off bias: {abs(off)*1e6:.4f} uA")
print(f"Source supply if every state transmitted: {supply*1e6:.4f} uA")
print(f"Current with tenfold wider drain band: {wide*1e6:.4f} uA")
print(f"One-band decay constant at source mid-band: {kappa:.4f} per cell")
print(f"One-band transmission factor per added drain cell: {np.exp(-2*kappa):.3e}")
for n, value in zip((2, 4, 6), section_currents):
    print(f"One-band chain, metal contacts, {n} narrow-band cells each side: {value:.3e} A")
print(f"Time evolution, eV=W/2: {rate_open:.5f} electrons per spin per hbar/t")
print(f"Scattering result, eV=W/2: {rate_landauer:.5f} electrons per spin per hbar/t")
print(f"Time evolution, eV=1.5W: {rate_closed:.2e} electrons per spin per hbar/t")
print(f"Near-closure integral / quadratic law at eV=0.99W: {closing_ratio:.4f}")
print(f"Five-cell current at W/2, one band: {one_band*1e6:.4f} uA")
print(f"Five-cell current at W/2, all minibands: {many_band*1e6:.4f} uA")
print(f"Upper-miniband off current at 77 K: {upper77:.3e} A")
print(f"Upper-miniband off current at 300 K: {upper300:.3e} A")
print(f"Returned current at {V_return*1e3:.0f} mV, 77 K: {returned:.3e} A")
print(f"Rough optical phonon: {phonon*1e3:.0f} meV; W+phonon: {(W+phonon)*1e3:.2f} meV")
print(f"Rough bulk phonon emission time: {scatter_time*1e12:.2f} ps")
print(f"Maximum band speed: {speed:.3e} m/s; channel transit: {transit*1e12:.3f} ps")
print(f"Phonon emission probability at the bulk rate over a full transit: {phonon_probability:.3f}")
print(f"Phonon-assisted current if the bulk rate applied (far too high here): {supply*phonon_probability*1e6:.3f} uA")
print(f"Bulk broadening hbar/time (does not apply within this narrow band): {broadening*1e3:.2f} meV")
print(f"Coulomb energy at one period, uniform permittivity {permittivity:.1f}: {coulomb*1e3:.2f} meV")
print(f"Transverse mode spacing: {mode_gap*1e3:.2f} meV")
print(f"Mixed-mode return bias: {(mode_gap-W)*1e3:.2f} mV")
print(f"Barrier mass: {barrier_mass:.3f} m_e; adjusted height: {reduced*1e3:.2f} meV")
print(f"Adjusted W and G: {(t2-b2)*1e3:.2f}, {(s2-t2)*1e3:.2f} meV")
print(f"Mean channel field at off bias: {V_off/(cells*period*1e-7)/1e6:.4f} MV/cm")
print("success")
```

Printed output:

```
Well, barrier, period: 6.0, 3.0, 9.0 nm
Barrier height: 250 meV; well mass: 0.067 m_e
Wire diameter: 12 nm; channel: 5 cells, 45 nm
Temperature: 77 K; kT: 6.635 meV
First miniband: 54.50 to 81.21 meV
Bandwidth W: 26.71 meV; hopping t: 6.677 meV
Second miniband bottom: 199.71 meV; gap G: 118.50 meV
Largest deviation from cosine band: 8.43 % of W
Conductance quantum 2e^2/h: 77.481 uS
Smooth-drop peak: 0.4510 uA at 13.35 mV
Zero-temperature peak: 1.0347 uA
Bias/W | bias (mV) | smooth, five-cell, abrupt current (uA)
0.10 | 2.67 | 0.1486, 0.1478, 0.1436
0.25 | 6.68 | 0.3260, 0.3209, 0.2860
0.50 | 13.35 | 0.4510, 0.4320, 0.2949
0.75 | 20.03 | 0.3260, 0.2925, 0.1171
0.90 | 24.04 | 0.1486, 0.1284, 0.0225
Off bias: 80 mV; ratio eV/W: 2.995
One-band five-cell current at off bias: 0.0000 uA
Source supply if every state transmitted: 1.0347 uA
Current with tenfold wider drain band: 0.2267 uA
One-band decay constant at source mid-band: 2.4763 per cell
One-band transmission factor per added drain cell: 7.065e-03
One-band chain, metal contacts, 2 narrow-band cells each side: 3.060e-11 A
One-band chain, metal contacts, 4 narrow-band cells each side: 2.030e-15 A
One-band chain, metal contacts, 6 narrow-band cells each side: 1.452e-19 A
Time evolution, eV=W/2: 0.09030 electrons per spin per hbar/t
Scattering result, eV=W/2: 0.09028 electrons per spin per hbar/t
Time evolution, eV=1.5W: 3.12e-08 electrons per spin per hbar/t
Near-closure integral / quadratic law at eV=0.99W: 0.9965
Five-cell current at W/2, one band: 0.4320 uA
Five-cell current at W/2, all minibands: 0.4318 uA
Upper-miniband off current at 77 K: 1.053e-15 A
Upper-miniband off current at 300 K: 8.451e-09 A
Returned current at 150 mV, 77 K: 2.511e-10 A
Rough optical phonon: 36 meV; W+phonon: 62.71 meV
Rough bulk phonon emission time: 0.15 ps
Maximum band speed: 1.826e+05 m/s; channel transit: 0.246 ps
Phonon emission probability at the bulk rate over a full transit: 0.807
Phonon-assisted current if the bulk rate applied (far too high here): 0.835 uA
Bulk broadening hbar/time (does not apply within this narrow band): 4.39 meV
Coulomb energy at one period, uniform permittivity 12.9: 12.40 meV
Transverse mode spacing: 140.56 meV
Mixed-mode return bias: 113.86 mV
Barrier mass: 0.092 m_e; adjusted height: 225.18 meV
Adjusted W and G: 20.82, 118.52 meV
Mean channel field at off bias: 0.0178 MV/cm
success
```
